\section*{Free-Energy Conditions for an Oxide to Remain Stable on Silicon}

\section{Reduction to the metal}

\textbf{Q.} You want to put a metal oxide on silicon and heat it. Silicon takes up oxygen eagerly. The oxide has a large negative free energy of formation, but so has silica. Why should the oxide survive?

\textbf{A.} Neither number decides alone; the same oxygen must be counted on both sides. Let the oxide be $\mathrm{MO}_n$, with $n$ oxygen atoms per metal atom. Each $\mathrm{SiO_2}$ takes up two oxygen atoms, so the oxygen from one formula unit makes $n/2$ units of silica:
\begin{equation}
\mathrm{MO}_n+\tfrac n2\,\mathrm{Si}\longrightarrow \mathrm M+\tfrac n2\,\mathrm{SiO_2}.
\label{red}
\end{equation}
Let $G_{\rm ox}$ and $G_q<0$ be the standard free energies of formation of $\mathrm{MO}_n$ and $\mathrm{SiO_2}$ from the elements, per mole of formula units, at the temperature $T$ of interest. The elements have zero formation energy, so products minus reactants give
\begin{equation}
D_0=\tfrac n2 G_q-G_{\rm ox}.
\label{D0}
\end{equation}
The oxide resists reduction to the metal if $D_0>0$. Dividing by $n$ turns this into $G_{\rm ox}/n<G_q/2$: the oxide must bind oxygen more strongly, per oxygen atom, than silica does.

I take all solids as pure, stoichiometric bulk phases and neglect the effect of pressure on them. The conditions concern equilibrium. They do not say how fast an unstable contact reacts.

\textbf{Q.} Formation energies refer to metal, silicon and oxygen gas. There is no oxygen gas at a buried interface. Does the reference not bias the answer?

\textbf{A.} It cancels. Let $E_{\rm M}$, $E_{\rm Si}$ and $E_{\rm O_2}$ be the absolute molar free energies of the elements. The oxide then has $E_{\rm M}+\frac n2E_{\rm O_2}+G_{\rm ox}$ and silica has $E_{\rm Si}+E_{\rm O_2}+G_q$. For reaction \eqref{red},
\begin{align}
\Delta G&=E_{\rm M}+\tfrac n2(E_{\rm Si}+E_{\rm O_2}+G_q)\nonumber\\
&\quad-(E_{\rm M}+\tfrac n2E_{\rm O_2}+G_{\rm ox})-\tfrac n2E_{\rm Si}\nonumber\\
&=\tfrac n2G_q-G_{\rm ox}.
\end{align}
Every elemental term appears once with each sign, because the reaction conserves atoms.

\section{The silicide}

\textbf{Q.} The freed metal would be sitting on silicon. It need not stay a metal.

\textbf{A.} Then the product is a silicide $\mathrm{MSi}_s$, whose free energy of formation per metal atom I call $g_s$. It needs $s$ more silicon atoms:
\begin{equation}
\mathrm{MO}_n+\left(\tfrac n2+s\right)\mathrm{Si}\longrightarrow
\mathrm{MSi}_s+\tfrac n2\,\mathrm{SiO_2}.
\label{sil}
\end{equation}
Its free energy change is
\begin{equation}
D_s=\tfrac n2G_q+g_s-G_{\rm ox}=D_0+g_s .
\end{equation}
The metal is the case $s=0$ with $g_0=0$. All the $D_s$ must be positive, hence the smallest must be:
\begin{equation}
D=\tfrac n2G_q+g_*-G_{\rm ox}>0,\qquad g_*=\min_s g_s .
\label{D}
\end{equation}
Since $g_*\le g_0=0$, we have $D\le D_0$. A stable silicide makes the condition stricter by $|g_*|$; without one, the two conditions coincide.

\textbf{Q.} Which silicide is that? I would pick the one with the most negative formation energy per atom.

\textbf{A.} That choice can fail. The oxide supplies a fixed number of metal atoms, while further silicon comes from the substrate at no cost. The quantity to minimize is therefore the energy per metal atom. The minimizing silicide is also the one that coexists with silicon: if amounts $x_s$ of different silicides hold one mole of metal, $\sum_sx_s=1$, then
\begin{equation}
\sum_sx_sg_s\ge g_*\sum_sx_s=g_* ,
\end{equation}
and any silicon left over contributes zero.

Take model silicides at 1300 K. $\mathrm{MSi}$ has $-64.8$ kJ per mole of atoms and $\mathrm{MSi_2}$ has $-52.3$, so $\mathrm{MSi}$ wins per atom. Per mole of metal the values are $-129.6$ and $-157.0$ kJ/mol, and $\mathrm{MSi_2}$ wins. Let a model dioxide B have $G_{\rm ox}=-813.5$ kJ/mol, and let silica have $G_q=-666.0$ kJ/mol. With $n=2$,
\begin{align}
D_1&=-666.0-129.6+813.5=17.9\ \text{kJ/mol},\\
D_2&=-666.0-157.0+813.5=-9.5\ \text{kJ/mol}.
\end{align}
The first silicide suggests a stable contact; the second shows that it reacts.

\section{Are two reactions enough?}

\textbf{Q.} You have excluded the reactions you thought of. Some mixture of several products might still lie lower.

\textbf{A.} A positive $D$ rules out every mixture of the phases considered so far: metal, silicon, oxygen gas, silica, the silicides and the oxide. To show it, I look for chemical potentials $\mu_{\rm M}$, $\mu_{\rm Si}$, $\mu_{\rm O}$, measured from the elements, that match the two reactants,
\begin{equation}
\mu_{\rm Si}=0,\qquad \mu_{\rm M}+n\mu_{\rm O}=G_{\rm ox},
\label{match}
\end{equation}
and overprice no other phase. For a phase $p$ with $m_p$, $s_p$ and $o_p$ atoms of M, Si and O, this means
\begin{equation}
G_p\ge m_p\mu_{\rm M}+s_p\mu_{\rm Si}+o_p\mu_{\rm O}.
\label{plane}
\end{equation}
Suppose such potentials exist. Any set of amounts $x_p\ge0$ holding the same atoms as one oxide unit plus $a$ silicon atoms satisfies
\begin{align}
\sum_px_pG_p&\ge\mu_{\rm M}\sum_px_pm_p+\mu_{\rm Si}\sum_px_ps_p+\mu_{\rm O}\sum_px_po_p\nonumber\\
&=\mu_{\rm M}+a\mu_{\rm Si}+n\mu_{\rm O}=G_{\rm ox}.
\end{align}
The right side is the free energy of the unreacted contact, so nothing lies below it, whatever the value of $a$.

\textbf{Q.} And when do such potentials exist?

\textbf{A.} Apply \eqref{plane} phase by phase. Silica requires $2\mu_{\rm O}\le G_q$. Since $G_q<0$, this also satisfies the oxygen-gas condition $2\mu_{\rm O}\le0$. The metal and the silicides require $\mu_{\rm M}\le g_*$. Inserting $\mu_{\rm M}=G_{\rm ox}-n\mu_{\rm O}$ from \eqref{match} gives $n\mu_{\rm O}\ge G_{\rm ox}-g_*$. Together,
\begin{equation}
\frac{G_{\rm ox}-g_*}{n}\le\mu_{\rm O}\le\frac{G_q}{2}.
\label{window}
\end{equation}
The width of this window is
\begin{equation}
\frac{G_q}{2}-\frac{G_{\rm ox}-g_*}{n}
=\frac1n\left(\frac n2G_q+g_*-G_{\rm ox}\right)=\frac Dn .
\end{equation}
If $D>0$ the window is open and the contact is stable. If $D<0$, reaction \eqref{sil} lowers the free energy, and even a little silicon lets it proceed in part. At $D=0$ reactants and products coexist.

\section{A phase left out}

\textbf{Q.} Your list has no silicate. Many oxides combine with silica.

\textbf{A.} For those, \eqref{D} is necessary but not sufficient. Let the silicate be $\mathrm{MO}_n\cdot z\,\mathrm{SiO_2}$, with free energy $\gamma$ of formation from the two oxides:
\begin{equation}
G_{\rm silicate}=G_{\rm ox}+zG_q+\gamma .
\end{equation}

\textbf{Q.} But it needs silica, and you start with silicon. Where does the extra oxygen come from?

\textbf{A.} From more of the oxide. Let $P$ oxide units form one silicate unit and $r$ silicide units. Metal balance gives $P=1+r$, and oxygen balance gives $nP=n+2z$. Hence $P=1+2z/n$ and $r=2z/n$. Silicon balance requires $z+rs$ atoms, so
\begin{equation}
\left(1+\tfrac{2z}{n}\right)\mathrm{MO}_n+\left(z+\tfrac{2zs}{n}\right)\mathrm{Si}
\to\mathrm{MO}_n\!\cdot\! z\,\mathrm{SiO_2}+\tfrac{2z}{n}\mathrm{MSi}_s .
\end{equation}
The free energy change is
\begin{align}
\Delta G&=G_{\rm ox}+zG_q+\gamma+rg_s-(1+r)G_{\rm ox}\nonumber\\
&=\gamma+r\left(\tfrac n2G_q+g_s-G_{\rm ox}\right)
=\gamma+\tfrac{2z}{n}D_s ,
\label{silicate}
\end{align}
where I used $z=rn/2$. The smallest $D_s$ is again $D$. Requiring $\Delta G>0$ and multiplying by $n/2z$ gives $D+n\gamma/2z>0$. If $\gamma>0$, this is weaker than $D>0$, which must hold anyway. Both cases are covered by
\begin{equation}
D+\min\left(0,\frac{n\gamma}{2z}\right)>0 .
\label{full}
\end{equation}

\textbf{Q.} Now I repeat my earlier objection: is that sufficient?

\textbf{A.} Yes, for the enlarged list. Condition \eqref{plane} for the silicate reads
\begin{equation}
\mu_{\rm M}+(n+2z)\mu_{\rm O}\le G_{\rm ox}+zG_q+\gamma .
\end{equation}
Subtracting $\mu_{\rm M}+n\mu_{\rm O}=G_{\rm ox}$ and dividing by $2z$ leaves $\mu_{\rm O}\le G_q/2+\gamma/2z$. For $\gamma<0$ this replaces the upper edge in \eqref{window}, and the window stays open precisely when \eqref{full} holds.

Inequality \eqref{full} was also tested against direct minimization of the total free energy over all phase amounts. The verdicts agreed for 394 random systems, 109 stable and 285 unstable; cases within 1 kJ/mol of the boundary were left out. A suboxide or a higher oxide would add its own inequality of the form \eqref{plane}, and could close the window further. A solid solution adds one such inequality for each composition. If silica can dissolve in the oxide, the entropy of mixing favours the first traces, so a positive margin then limits the dissolved amount but does not exclude it.

\section{Two model oxides}

\textbf{Q.} Show me two cases in which the distinction matters.

\textbf{A.} Take dioxides A and B of two model metals with the same silicide data. These are round parameters, not data for particular materials. Formation enthalpies $H$ and entropies $S$ are held constant, so each free energy is $H-TS$:
\begin{center}
\begin{tabular}{lrr}
 & $H$ (kJ/mol) & $S$ (J/(mol K))\\
$\mathrm{SiO_2}$ & $-900$ & $-180$\\
oxide A & $-1110$ & $-195$\\
oxide B & $-1080$ & $-205$\\
$\mathrm{MSi_2}$ & $-170$ & $-10$
\end{tabular}
\end{center}
The other two silicides, $\mathrm{MSi}$ and $\mathrm{MSi_{0.5}}$, lie higher per metal atom. For A at 1300 K, $G_{\rm ox}=-1110+1300\times0.195=-856.5$ kJ/mol, and
\begin{align}
D_0&=-666.0+856.5=190.5\ \text{kJ/mol},\\
D&=190.5-157.0=33.5\ \text{kJ/mol}.
\end{align}
For B, $D_0=147.5$ kJ/mol but $D=-9.5$ kJ/mol. Both oxides resist reduction to the metal by a wide margin, yet B turns into silicide and silica. Per metal atom the values of $D$ are $0.347$ eV for A and $-0.098$ eV for B.

\textbf{Q.} A difference of 9.5 out of 800 is thin evidence.

\textbf{A.} It is: an error of one per cent in $G_{\rm ox}$ of B is about 8 kJ/mol, nearly the whole of $|D|$. With real data the uncertainty of $D$ must be compared with $D$ itself, not with the formation energies. The verdict $D_0>0$ is far less sensitive.

\textbf{Q.} And if A forms a silicate?

\textbf{A.} Let $z=1$ and $\gamma=-15$ kJ/mol at 1300 K. With $n=2$ the factor $n/2z$ is one, and \eqref{full} gives $33.5-15.0=18.5$ kJ/mol, or $0.192$ eV per metal atom that ends up in the silicide. The contact survives with a reduced margin. It would fail for $\gamma<-33.5$ kJ/mol. Note that $\gamma<0$ already makes a contact of A with \emph{silica} unstable, since the two combine to silicate. Stability on silicon does not imply stability on a silica interlayer.

\section{Temperature}

\textbf{Q.} You judged B at 1300 K. If I deposit it near room temperature and find no reaction, have I refuted you?

\textbf{A.} No. At 300 K, B has $D=5.5$ kJ/mol and is stable. The reaction enthalpy and entropy for \eqref{sil} with $\mathrm{MSi_2}$ are
\begin{align}
\Delta H_0&=-900-170+1080=10\ \text{kJ/mol},\\
\Delta S_0&=-180-10+205=15\ \text{J/(mol K)}.
\end{align}
Then $D=\Delta H_0-T\Delta S_0$ vanishes at
\begin{equation}
T^*=\frac{\Delta H_0}{\Delta S_0}=\frac{10\,000\ \text{J/mol}}{15\ \text{J/(mol K)}}\approx667\ \text{K}.
\end{equation}
The contact is stable below $T^*$ and unstable above it. The order is reversed if both $\Delta H_0$ and $\Delta S_0$ are negative; if their signs differ, this reaction has no crossing as long as $\Delta H_0$ and $\Delta S_0$ are constant. Since $D$ is the minimum over silicides, another silicide can still take over and drive $D$ through zero. The entropy change is much smaller than the formation entropies of the two oxides, $\mathrm{SiO_2}$ and B, because the oxygen gas contained in those has cancelled. With a small $\Delta H_0$, even this remainder decides the outcome.

\textbf{Q.} Constant enthalpies over a thousand kelvin?

\textbf{A.} That is an approximation. Let the heat capacities of products and reactants differ by a constant $\Delta C_p$. From $d\Delta H/dT=\Delta C_p$ and $d\Delta S/dT=\Delta C_p/T$, integrated from the reference temperature $T_0$,
\begin{align}
\Delta H&=\Delta H_0+\Delta C_p(T-T_0),\\
\Delta S&=\Delta S_0+\Delta C_p\ln(T/T_0),\\
D&=\Delta H_0-T\Delta S_0+\Delta C_p\left[T-T_0-T\ln\frac T{T_0}\right].
\end{align}
The bracket has derivative $-\ln(T/T_0)$ and vanishes at $T_0$. That point is its maximum, so a positive $\Delta C_p$ lowers $D$ on both sides of $T_0$. For $\Delta C_p=5$ J/(mol K), $T_0=300$ K and $T=1300$ K the correction is $-4.5$ kJ/mol. It reduces $D$ of A from 33.5 to 29.0 kJ/mol and leaves the verdict unchanged. For B it would be about half of $|D|$.

\section{Oxygen from outside}

\textbf{Q.} Suppose A is stable. If I anneal it in a little oxygen and find silica underneath, is your criterion wrong?

\textbf{A.} No, because the system is then open. The window \eqref{window} says which surroundings the contact tolerates. Below its lower edge the oxide loses oxygen and becomes silicide (or metal, if no silicide is stable); above its upper edge silicon oxidizes or, if $\gamma<0$, silicate forms. To express this as a pressure, use $d\mu_{\rm O_2}=V\,dp=RT\,dp/p$ for an ideal gas. Integrating from the standard pressure $p_0$, with two atoms per molecule,
\begin{equation}
2\mu_{\rm O}=RT\ln\frac p{p_0}.
\end{equation}
For A at 1300 K without silicate, $\mu_{\rm O}$ runs from $-349.75$ to $-333.00$ kJ per mole of O. The width is $16.75=33.5/2$, as $D/n$ requires. The corresponding $\log_{10}(p/p_0)$ runs from $-28.1$ to $-26.8$. With the silicate the upper edge falls to $-27.4$.

\textbf{Q.} No furnace reaches such a pressure.

\textbf{A.} Not as a pressure of free oxygen that one could set directly. At these values $p$ is a label for the chemical potential. In a closed contact the solids themselves hold $\mu_{\rm O}$ inside the window. Oxygen admitted as a gas at any pressure one can set lies far above it, so oxygen that reaches the silicon can grow an interlayer although the oxide is stable against silicon. How much grows is a matter of supply and diffusion, and of a competing loss that the criterion does not cover: SiO gas. At 1300 K its pressure is of order $10^{-5}p_0$ over silicon and silica, and of order $10^{-6}p_0$ for A and silicon reacting to $\mathrm{MSi_2}$ and SiO. Where SiO can escape and the oxygen supply is far smaller than this, silica is removed rather than grown, and an oxide with $D>0$ can still turn into silicide.

\section{Very thin layers}

\textbf{Q.} Gate oxides are a few nanometres thick. Why trust bulk free energies?

\textbf{A.} Only down to a certain thickness. Let a thickness $x$ of oxide, with molar volume $V$, be consumed at a bulk cost $d$ per mole of oxide. Replacing the old interface by the new ones changes the interface energy per area by $\Delta\sigma$, taken as independent of $x$. The total change per area is
\begin{equation}
F(x)=\frac{x\,d}{V}+\Delta\sigma .
\end{equation}
If $d>0$ but $\Delta\sigma<0$, then $F<0$ for
\begin{equation}
x<x_{\rm lim}=\frac{|\Delta\sigma|V}{d},
\end{equation}
and a reacted layer thinner than this lies below the unreacted contact. Because $F$ rises with $x$, the model favours the thinnest layer that can carry the new interfaces; $x_{\rm lim}$ is only an upper bound, not the thickness that forms. The layer formed can be thicker than $x$, because its products also contain silicon from the substrate. In the opposite case, $d<0$ and $\Delta\sigma>0$, the reaction gains nothing until it has consumed more than $\Delta\sigma V/|d|$, so a thinner film of an unstable oxide may persist.

For A take $\Delta\sigma=-0.5$ J/m$^2$ and $V=20$ cm$^3$/mol. The silicide--silica route has $d=D=33.5$ kJ/mol and
\begin{equation}
x_{\rm lim}=\frac{0.5\times20\times10^{-6}}{33\,500}\ \text{m}\approx0.3\ \text{nm}.
\end{equation}
The silicate route consumes $1+2z/n=2$ oxide units, so by \eqref{silicate} $d=(-15+33.5)/2=9.25$ kJ/mol. With the same $\Delta\sigma$, the limit is about 1.1 nm. A factor of two in this rise comes from counting the oxide taken into the silicate: $\gamma=0$ would already give 0.6 nm.

\textbf{Q.} A third of a nanometre is hardly a layer.

\textbf{A.} Agreed. There the division into bulk and interface energies has lost its meaning, and the number says only that a reaction of the first atomic plane of the oxide is beyond the reach of the criterion. The second value says more: on the silicate route a layer formed from 0.3 nm of oxide has $F\approx-0.36$ J/m$^2$, so a thin transition layer of silicate and silicide is compatible with a positive bulk margin, although thickening it further costs free energy. A safe choice of oxide therefore needs more than a positive margin $D+\min(0,n\gamma/2z)$. The margin must be large compared with the errors of the data, and the data must describe the film as deposited. An amorphous oxide lying $\delta$ above the crystal lowers $D$ by $\delta$ and, against a crystalline silicate, lowers $D+n\gamma/2z$ by $(1+n/2z)\delta$; for A the margin of 18.5 kJ/mol is gone at $\delta=9.25$ kJ/mol. In addition, a route with $\Delta\sigma<0$ forms no layer at all only if its cost $d$ exceeds the interface energy gained per mole of oxide consumed, $|\Delta\sigma|V/x$, taken at the smallest thickness $x$ at which the new interfaces exist; otherwise a layer of about that thickness is favoured. For the silicate route, $d$ is the quantity $D+n\gamma/2z$ multiplied by $2z/(n+2z)$, here one half, because that quantity counts per oxide unit reduced to silicide, and only this fraction of the consumed oxide is reduced. The rest goes into the silicate. The numerical output below lists the values used for both oxides.

\section*{Numbers as computed}
\begin{verbatim}
random systems tested: 109 stable, 285 unstable
reference and anneal temperatures: 300, 1300 K
SiO2 formation: H = -900 kJ/mol, S = -180 J/(mol K)
oxide A formation: H = -1110 kJ/mol, S = -195 J/(mol K)
oxide B formation: H = -1080 kJ/mol, S = -205 J/(mol K)
MSi_0.5: H = -80 kJ/mol, S = -4 J/(mol K); at anneal g = -74.8 kJ/mol M, -49.9 kJ/mol atoms
MSi_1: H = -140 kJ/mol, S = -8 J/(mol K); at anneal g = -129.6 kJ/mol M, -64.8 kJ/mol atoms
MSi_2: H = -170 kJ/mol, S = -10 J/(mol K); at anneal g = -157.0 kJ/mol M, -52.3 kJ/mol atoms
SiO2 free energy at anneal: -666.0 kJ/mol
A at 300 K: G_ox = -1051.5, D_0 = 205.5, D = 38.5 kJ/mol
A at 1300 K: G_ox = -856.5, D_0 = 190.5, D = 33.5 kJ/mol
  D at anneal = 0.347 eV per metal atom
  equilibrium of 1 oxide + 10 Si at anneal (mol): Si 10.00, oxide 1.00
B at 300 K: G_ox = -1018.5, D_0 = 172.5, D = 5.5 kJ/mol
B at 1300 K: G_ox = -813.5, D_0 = 147.5, D = -9.5 kJ/mol
  D at anneal = -0.098 eV per metal atom
  equilibrium of 1 oxide + 10 Si at anneal (mol): Si 7.00, SiO2 1.00, MSi_2 1.00
B reaction: dH = 10.0 kJ/mol, dS = 15.0 J/(mol K), T* = 667 K
A window, no silicate: mu_O -349.75 to -333.00 kJ/mol O, width 16.75
  log10(p_O2/p0) from -28.11 to -26.76
A window, with silicate: mu_O -349.75 to -340.50 kJ/mol O, width 9.25
  log10(p_O2/p0) from -28.11 to -27.36
silicate: z = 1, gamma = -15.0 kJ/mol, critical gamma for A = -33.5 kJ/mol
A full margin with silicate: 18.5 kJ/mol = 0.192 eV per metal atom
A reaction: dH = 40.0 kJ/mol, dS = 5.0 J/(mol K)
heat capacity change 5.0 J/(mol K): correction -4.53, corrected D = 28.97 kJ/mol
interface energy change -0.5 J/m^2, molar volume 20 cm^3/mol
A, silicide + silica: cost 33.50 kJ/mol oxide, limit 0.30 nm
A, silicide + silicate: cost 9.25 kJ/mol oxide, limit 1.08 nm
\end{verbatim}
